# The kink in the magnesium Ellingham line at the boiling point

## The question

An Ellingham line shows the standard Gibbs energy of forming an oxide, per mole of O₂ consumed, against temperature. For magnesium the reaction is

$$2\,\mathrm{Mg}+\mathrm{O_2}\rightarrow 2\,\mathrm{MgO(s)} .$$

Magnesium boils at $T_b=1363$ K, with a vaporisation enthalpy $L=128$ kJ per mole of Mg at that temperature.

(a) Show that the line has no step at $T_b$.

(b) Show that its slope nevertheless rises there by about 188 J/K per mole of O₂.

(c) Find the slope and the height of the line on both sides of $T_b$.

(d) Find how far the line has risen, 100 K above $T_b$, over the extension of its liquid-metal branch.

**Conventions.** The standard pressure is $p^\circ=1$ bar, and $T_b$ is the temperature at which liquid and vapour coexist at that pressure. Both gases are ideal. Liquid Mg and solid MgO are pure, and MgO has no phase change at $T_b$. On each side of $T_b$ the metal is in its stable phase.

**Data for (c) and (d).** The molar entropies at 1363 K, in J/(K mol), are 86.3 for liquid Mg, 180.2 for Mg vapour, 254.3 for O₂ and 96.0 for MgO. They are model values, whose origin is given in the solution. The reaction enthalpy with liquid Mg is roughly $-1200$ kJ per mole of O₂ at $T_b$. The heat capacity of liquid Mg is roughly 34 J/(K mol) and is taken as constant.

## Hints

1. Write the reaction Gibbs energy as products minus reactants. How many moles of Mg go with one mole of O₂?

2. At constant pressure, what is the temperature derivative of the Gibbs energy of a pure substance?

3. Subtract the slope just below $T_b$ from the slope just above it. Which substances drop out?

4. What does the coexistence of liquid and vapour say about their chemical potentials? Write each as $\mu=H-TS$.

5. For (d), the entropy of vaporisation changes with temperature because the two phases have different heat capacities.

## Full solution

### (a) The line is continuous

Let $G_{\rm ox}$ be the molar Gibbs energy of MgO and $\mu$ the chemical potential, or molar Gibbs energy, of each other substance. Products minus reactants gives

$$\Delta G^\circ(T)=2G_{\rm ox}(T)-2\mu_{\rm Mg}(T)-\mu_{\rm O_2}(T). \qquad (1)$$

The factor 2 before $\mu_{\rm Mg}$ comes from plotting the line per mole of O₂.

The stable phase of the metal is the one with the lower chemical potential: the liquid ($l$) below $T_b$ and the vapour ($g$) above it. At $T_b$ they coexist, so that

$$\mu_l(T_b)=\mu_g(T_b). \qquad (2)$$

Exchanging one for the other in (1) does not change $\Delta G^\circ$ at that temperature. The other two terms are continuous as well, so the line has no step.

Equation (1) also shows which way the line must bend. Since $\mu_{\rm Mg}$ enters with a minus sign, the phase with the lower $\mu$ gives the higher $\Delta G^\circ$. The true line is therefore the upper of the two branches, one drawn for liquid metal and one for vapour. Where they cross, the upper envelope turns upwards.

### (b) The change of slope

For a pure substance $G=U+pV-TS$, and therefore

$$dG=dU+p\,dV+V\,dp-T\,dS-S\,dT .$$

For a reversible change $dU=T\,dS-p\,dV$. Inserting this cancels four terms and leaves

$$dG=-S\,dT+V\,dp .$$

The pressure is held at $p^\circ$, so $dp=0$ and $dG/dT=-S$. Differentiating (1) term by term gives

$$\frac{d\Delta G^\circ}{dT}=-2S_{\rm ox}+2S_{\rm Mg}+S_{\rm O_2}. \qquad (3)$$

The metal is a reactant, so its entropy enters with a plus sign. Just below $T_b$ we use $S_{\rm Mg}=S_l$, and just above it $S_{\rm Mg}=S_g$. The difference of the two slopes is

$$\begin{aligned}
\Delta(\text{slope})&=\left(-2S_{\rm ox}+2S_g+S_{\rm O_2}\right)-\left(-2S_{\rm ox}+2S_l+S_{\rm O_2}\right)\\
&=2\,(S_g-S_l). \qquad (4)
\end{aligned}$$

Oxide and oxygen cancel because their entropies are continuous at $T_b$.

The entropy difference follows from coexistence. With $\mu=H-TS$ for each phase, (2) becomes

$$H_l-T_bS_l=H_g-T_bS_g .$$

Collecting enthalpies on one side and entropies on the other,

$$T_b(S_g-S_l)=H_g-H_l=L,\qquad\text{so}\qquad S_g-S_l=\frac{L}{T_b}. \qquad (5)$$

Inserting (5) in (4) gives

$$\boxed{\;\Delta(\text{slope})=\frac{2L}{T_b}\;} \qquad (6)$$

With the given data,

$$\frac{L}{T_b}=\frac{128\,000\ \text{J/mol}}{1363\ \text{K}}=93.9\ \text{J/K per mole of Mg},$$

$$\Delta(\text{slope})=2\times 93.91=187.8\approx 188\ \text{J/K per mole of O}_2 .$$

Dividing by the Avogadro constant and the elementary charge turns this into 1.95 meV/K per O₂ molecule.

Boiling absorbs heat, so $L>0$ and the slope increases. Oxidation now has to take up two moles of metal vapour as well as one mole of O₂ gas. More entropy is lost in forming the solid, and heating penalises the reaction more strongly.

The same reasoning gives the opposite sign for a transition of the oxide. If MgO took up a heat $L_{\rm ox}$ per mole at a transition temperature $T_t$, the term $-2S_{\rm ox}$ in (3) would lower the slope by $2L_{\rm ox}/T_t$.

### (c) The line on both sides

The entropies come from simple models. For an ideal monatomic gas with a non-degenerate ground state,

$$\mu_g=-RT\ln\frac{k_BT}{p\Lambda^3},\qquad \Lambda=\frac{h}{\sqrt{2\pi m k_BT}} ,$$

where $m$ is the atomic mass. At fixed $p$ the argument of the logarithm varies as $T\cdot T^{3/2}=T^{5/2}$, so its logarithm has the derivative $5/(2T)$. Hence

$$S_g=-\frac{\partial\mu_g}{\partial T}=R\left[\ln\frac{k_BT}{p\Lambda^3}+\frac52\right],$$

which gives 180.2 J/(K mol). The entropy of O₂ has a translational part of the same form, with the molecular mass. To it are added contributions from rotation (characteristic temperature 2.07 K), vibration (2270 K) and the threefold electronic ground state. MgO is a Debye solid with two atoms per formula unit and a rough effective Debye temperature of 760 K. The entropy of the liquid is the vapour value less $L/T_b$, namely $180.2-93.9=86.3$ J/(K mol). The tabulated difference $S_g-S_l$ is therefore no independent confirmation of (5).

Equation (3) now gives, in J/K per mole of O₂,

$$\text{below } T_b:\quad 2(86.3)+254.3-2(96.0)=234.9,$$

$$\text{above } T_b:\quad 2(180.2)+254.3-2(96.0)=422.7 .$$

The slope rises by about 80 %. Below $T_b$ the entropies of liquid metal and oxide largely offset each other, and the slope is close to the entropy of one mole of O₂. Above $T_b$ the metal vapour adds a contribution of comparable size.

For the height we use $\Delta G^\circ=\Delta H^\circ-T\Delta S^\circ$, where $-\Delta S^\circ$ is the slope. On the liquid side,

$$\Delta G^\circ(T_b)=-1200+1363\times0.2349=-1200+320=-880\ \text{kJ/mol O}_2 .$$

On the vapour side, the two moles of metal enter with an enthalpy higher by $2L=256$ kJ. As they are reactants, the reaction enthalpy becomes $-1200-256=-1456$ kJ, and

$$\Delta G^\circ(T_b)=-1456+1363\times0.4227=-1456+576=-880\ \text{kJ/mol O}_2 .$$

The reaction enthalpy does have a step, of $-2L$. The entropy term has an equal and opposite one, and this is the continuity found in (a).

The height $-880$ kJ/mol rests on the rough reaction enthalpy, whose error enters in full, and on the model entropies. It may be off by some 20 kJ/mol. An error of 2 J/(K mol) in the entropy of MgO, for example, changes both slopes by 4 J/K and the height by about 5 kJ per mole of O₂. The jump in slope depends on neither the reaction enthalpy nor the entropy of MgO. One-sided numerical differentiation of the complete model line gives a jump of 187.82 J/K per mole of O₂. Repeating this with a Debye temperature of 500 K and a reaction enthalpy of $-900$ kJ/mol moves the whole line and changes both slopes, yet the jump is again 187.82 J/K.

### (d) The rise above the extended liquid branch

Let $D(T)$ be the vapour branch minus the liquid branch. From (1),

$$D(T)=2\mu_l(T)-2\mu_g(T),\qquad \frac{dD}{dT}=2\,[S_g(T)-S_l(T)],\qquad D(T_b)=0 .$$

At constant pressure $dS=C\,dT/T$, where $C$ is the molar heat capacity. For the monatomic vapour $C_g=\tfrac52R=20.8$ J/(K mol), so

$$\Delta C=C_g-C_l=20.8-34=-13.2\ \text{J/(K mol)} .$$

Integrating $\Delta C/T$ from $T_b$ upwards and using (5) at the lower limit,

$$\frac{dD}{dT}=\frac{2L}{T_b}+2\Delta C\ln\frac{T}{T_b}. \qquad (7)$$

A second integration uses $\int_{T_b}^{T}\ln(T'/T_b)\,dT'=T\ln(T/T_b)-(T-T_b)$, which is confirmed by differentiating the right-hand side. The result is

$$D(T)=\frac{2L}{T_b}(T-T_b)+2\Delta C\left[T\ln\frac{T}{T_b}-(T-T_b)\right]. \qquad (8)$$

At $T=1463$ K the first term is $187.8\times100$ J $=18.78$ kJ. In the second, $\ln(1463/1363)=0.0708$, so the bracket is $103.6-100=3.6$ K and the term is $2(-13.2)(3.6)\approx-95$ J. Together,

$$D(1463\ \text{K})=18.69\ \text{kJ per mole of O}_2 .$$

By (7), the separation of the two slopes has fallen by 1.87 J/K, or 1 % of the jump. The figure of 188 J/K belongs to the boiling point itself, but it remains a good guide over the next 100 K.

### What the kink means for the stability of the oxide

Suppose that MgO, Mg in its standard state and O₂ at pressure $p_{\rm O_2}$ are in equilibrium. Then

$$2G_{\rm ox}=2\mu_{\rm Mg}+\mu_{\rm O_2}+RT\ln\frac{p_{\rm O_2}}{p^\circ},\qquad\text{so}\qquad \Delta G^\circ=RT\ln\frac{p_{\rm O_2}}{p^\circ}.$$

A higher line means a higher equilibrium oxygen pressure and a less stable oxide. Above $T_b$ the oxide is less stable, relative to metal vapour at 1 bar, than the extended liquid branch would suggest. A reducing agent whose own line lies above the magnesium line at $T_b$, and would meet the extended liquid branch at some higher temperature, meets the true line sooner.

### How far the number can be trusted

**Vaporisation enthalpy.** By (6), an error of 2 kJ/mol in $L$, at fixed $T_b$, changes the jump by $2\times2000/1363=2.9$ J/K.

**Non-ideal vapour.** To first order in pressure, interactions between atoms add $Bp$ to $\mu_g$, where $B$ is the second virial coefficient. The entropy then changes by $-p\,dB/dT$, and the enthalpy $H=\mu+TS$ by $(B-T\,dB/dT)\,p$. A rough Lennard-Jones pair potential, with a depth of 0.05 eV and a diameter of 0.35 nm, gives $B=-21$ cm³/mol and an enthalpy change of $-9.2$ J/mol at 1 bar. If 128 kJ/mol refers to the real vapour, the ideal vapour needs 9.2 J/mol more. With the coexistence temperature in (6) held at 1363 K, this raises the jump by $2\times9.2/1363\approx0.01$ J/K. The accompanying shift of the coexistence temperature is smaller still in its effect and is left out.

**Excited atoms.** The lowest triplet of Mg has nine states at roughly 2.7 eV. The ratio of excited to ground-state atoms is $9\exp(-2.7\ \text{eV}/k_BT_b)\approx9\times10^{-10}$, which is negligible.

**Real processes.** The data describe magnesium near its normal boiling point, while the heat capacity, the reaction enthalpy and the Debye temperature are rough. The vapour pressure of 1 bar is a further assumption that need not hold in practice. In the thermal reduction of magnesia under vacuum the magnesium vapour is below 1 bar, and the first variation shows that 10 Torr moves the jump from 188 to 268 J/K. Oxygen dissolved in the liquid metal, and alloying of the metal, would also change $\mu_{\rm Mg}$. Neither is estimated here.

## Variation 1: magnesium vapour held at 10 Torr

*The vapour is held at $p=10$ Torr, while O₂ stays at its standard pressure. Where is the kink, and how large is it?*

The kink lies at the temperature $T_p$ where the liquid coexists with vapour at pressure $p$:

$$\mu_l(T_p)=\mu_g^\circ(T_p)+RT_p\ln\frac{p}{p^\circ},\qquad\text{so}\qquad R\ln\frac{p}{p^\circ}=-\frac{\mu_g^\circ-\mu_l}{T_p}.$$

For any pure phase, $d(\mu/T)/dT=-S/T-(H-TS)/T^2=-H/T^2$. Along the coexistence curve the right-hand side above therefore has the derivative $+L(T)/T^2$. The right-hand side itself is zero at $T_b$, so

$$R\ln\frac{p}{p^\circ}=\int_{T_b}^{T_p}\frac{L(T)}{T^2}\,dT,\qquad L(T)=L+\Delta C\,(T-T_b).$$

The second relation holds because $dH=C\,dT$ in each phase and the enthalpy of an ideal gas does not depend on pressure. Splitting $L(T)$ into the constant $L-\Delta C\,T_b$ and the term $\Delta C\,T$, and integrating each,

$$R\ln\frac{p}{p^\circ}=-(L-\Delta C\,T_b)\left(\frac1{T_p}-\frac1{T_b}\right)+\Delta C\ln\frac{T_p}{T_b}.$$

The numerical solution is $T_p=992$ K. This is above the melting point of roughly 923 K, so the condensed phase is indeed liquid. The latent heat there is

$$L(T_p)=128+(-0.0132)(992-1363)=132.9\ \text{kJ/mol}.$$

Steps (3) to (5) hold at any fixed vapour pressure, with $T_p$ in place of $T_b$. Thus

$$\Delta(\text{slope})=\frac{2L(T_p)}{T_p}\approx\frac{2\times132\,900}{992}\approx268\ \text{J/K per mole of O}_2 .$$

Lowering the pressure moves the kink down by 371 K and makes it sharper. Most of the increase comes from the smaller denominator, since the latent heat grows by only 4 %. At pressures low enough to bring the kink below the melting point, the metal sublimes, and the heat of sublimation replaces $L$.

## Variation 2: the boiling point refers to 1 atm

*Suppose that 1363 K and 128 kJ/mol belong to boiling at 1 atm = 1.01325 bar, while the line is still drawn for 1 bar. Does the answer change?*

For so small a change of pressure, the integral in Variation 1 may be replaced by its integrand at 1363 K times the temperature shift:

$$R\ln\frac{1\ \text{bar}}{1\ \text{atm}}\approx\frac{L}{T_b^2}\,\delta T,$$

$$\delta T\approx-\frac{8.314\times1363^2}{128\,000}\times0.01316\approx-1.6\ \text{K}.$$

The kink of the 1-bar line lies at 1361.4 K. The lower temperature raises $2L/T$ by about 0.22 J/K. The latent heat, larger by $13.2\times1.6\approx21$ J/mol, adds about 0.03 J/K. The total shift is 0.25 J/K per mole of O₂, and the rounded answer remains 188 J/K.

The numerical output below lists the main values used on this sheet.

## Calculated quantities

```
INPUTS (material parameters below the first two are rough)
boiling temperature: 1363 K
vaporisation enthalpy: 128 kJ/mol Mg
liquid Mg heat capacity: 34 J/(K mol)
MgO Debye temperature: 760 K
O2 rotational temperature: 2.07 K
O2 vibrational temperature: 2270 K
reaction enthalpy, liquid Mg: -1200 kJ/mol O2
Mg melting temperature: 923 K
MAIN RESULT
vaporisation entropy L/Tb: 93.91 J/K per mol Mg
slope jump from formula: 187.82 J/K per mol O2
slope jump measured on line: 187.82 J/K per mol O2
same jump per molecule: 1.947 meV/K per O2
THE LINE AT THE BOILING POINT
entropy of Mg gas: 180.2 J/(K mol)
entropy of liquid Mg: 86.3 J/(K mol)
entropy of O2: 254.3 J/(K mol)
entropy of MgO: 96.0 J/(K mol)
slope just below: 234.9 J/K per mol O2
slope just above: 422.7 J/K per mol O2
reaction Gibbs energy: -880 kJ/mol O2
latent heat from vapour pressure: 128.000 kJ/mol Mg
jump with another oxide model: 187.82 J/K per mol O2
100 K ABOVE THE BOILING POINT
extra rise over liquid line: 18.69 kJ/mol O2
jump times 100 K: 18.78 kJ/mol O2
change of slope separation: -1.87 J/K per mol O2
MG VAPOUR HELD AT LOW PRESSURE
vapour pressure: 10 Torr
kink temperature: 992 K
latent heat there: 132.9 kJ/mol Mg
slope jump there: 268.0 J/K per mol O2
NEGLECTED EFFECTS ON THE JUMP
1-bar point if Tb is for 1 atm: 1361.4 K
resulting shift of jump: 0.25 J/K per mol O2
rough pair well depth: 0.05 eV
rough pair diameter: 0.35 nm
second virial coefficient: -21 cm3/mol
enthalpy departure at 1 bar: -9.2 J/mol Mg
shift from non-ideal vapour: 0.014 J/K per mol O2
rough Mg triplet energy: 2.7 eV
excited Mg atoms per ground-state atom: 9.4e-10
shift for 2 kJ/mol more enthalpy: 2.9 J/K per mol O2
```
